\section*{Choosing offset charges and voltage range for simulated tunnel-junction arrays}

\section{The decision}

A kinetic Monte Carlo calculation of transport through a chain of small metallic islands needs an offset charge for each island and a range of bias voltages. Both settings decide whether any current is seen. With all offsets zero and a small nonzero junction capacitance, the threshold voltage of the chain treated below does not grow with its length, although the current just above it is very small in a long chain. With random offsets, and a junction capacitance well below the capacitance to ground, its mean grows linearly, so a voltage range that only just covers the threshold of ten islands is too small for forty. This guide derives the threshold, a way to locate it without scanning the current, and the resulting choice of settings.

\section{Model and hop energies}

There are $N$ islands between a left lead at voltage $V\ge0$ and a right lead at zero. Each of the $N+1$ junctions has capacitance $C$ and resistance $R$, and each island has capacitance $C_g$ to ground. Carriers have charge $+e$. I use $e=C_g=R=1$ and $c=C/C_g$, so voltages are in $e/C_g$ and currents in $e/(RC_g)$. The temperature is zero. Tunnelling is sequential, which requires $R\gg h/e^2$, and the level spacing on an island is negligible. Cotunnelling, which leaks current below the threshold, is left out, and so are capacitances between islands that are not neighbours. The results below are derived for this network only.

Island $i$ carries $Q_i=q_i+n_i$, with $n_i$ an integer. The offsets $q_i$ are independent and uniform over one period, $(-\tfrac12,\tfrac12]$. With $\phi_0=V$ and $\phi_{N+1}=0$, the charge on the capacitors of island $i$ is
\begin{equation}
\phi_i+c(\phi_i-\phi_{i-1})+c(\phi_i-\phi_{i+1})=Q_i .
\label{eq:island}
\end{equation}
Let $P$ be the inverse of the matrix on the left, extended by zeros for the leads. Then $\phi_i=\sum_kP_{ik}Q_k+cVP_{i1}$ on the islands.

The stored energy is half the sum of charge times potential, and the left plate holds $c(V-\phi_1)$. The source has also supplied the $m_0$ carriers that crossed junction 0. Subtracting its work gives
\begin{align}
F&=\tfrac12\sum_iQ_i\phi_i+\tfrac12Vc(V-\phi_1)-V[c(V-\phi_1)+m_0]\nonumber\\
&=\tfrac12\sum_{ik}Q_iP_{ik}Q_k+cV\sum_kP_{1k}Q_k-Vm_0+f(V).
\end{align}
The second line follows on inserting $\phi$: the terms $\tfrac12\sum_iQ_i\phi_i$ and $\tfrac12cV\phi_1$ each supply half of the term linear in $Q$. The rest, $f(V)$, does not change in a hop.

A forward hop through junction $j$ lowers $Q_j$ by one and raises $Q_{j+1}$ by one, where these are islands. The linear terms of $F$ change by $\phi_{j+1}-\phi_j$; for $j=0$ the term $-Vm_0$ supplies $-\phi_0$. Adding the quadratic term,
\begin{align}
\Delta F_j^{\pm}&=\kappa_j\mp d_j,\qquad d_j=\phi_j-\phi_{j+1},\\
\kappa_j&=\tfrac12(P_{jj}+P_{j+1,j+1}-2P_{j,j+1}),
\end{align}
with the upper sign for forward hops. The zero-temperature rate is $\max(-\Delta F,0)$, or $\max(-\Delta F,0)/(e^2R)$ in ordinary units.

\section{The incremental update}

After a forward hop through $j$, $\phi_i$ changes by $P_{i,j+1}-P_{ij}$. Hence
\begin{align}
d_i&\to d_i-K_{ij},\\
K_{ij}&=P_{ij}-P_{i+1,j}-P_{i,j+1}+P_{i+1,j+1},
\end{align}
and $K_{jj}=2\kappa_j$. A backward hop adds $K_{ij}$. One Monte Carlo event is then:
\begin{enumerate}
\item Compute all rates and their sum $\Gamma$. If $\Gamma=0$, the state is static.
\item Advance time by $-\ln x/\Gamma$, with $x$ uniform in $(0,1)$.
\item Choose a hop with probability equal to its rate divided by $\Gamma$.
\item Add or subtract one column of $K$.
\end{enumerate}
The update costs $O(N)$ operations, against $O(N^2)$ for multiplication by a dense $P$. A fresh tridiagonal solve is also $O(N)$; the update avoids the solve.

The signs of $K$ control the threshold. Away from its source, a column of $P$ obeys \eqref{eq:island} with zero on the right. The solutions are $r^{\pm i}$, with
\begin{equation}
r+\frac1r=2+\frac1c,\qquad 0<r<1 .
\end{equation}
Set $u_i=r^{-i}-r^i$, which vanishes at $i=0$ and increases, and $v_i=u_{N+1-i}$, which decreases to zero at $i=N+1$. Then $P_{ij}=u_iv_j/w$ for $i\le j$. The source equation at $i=j$ fixes $w=c(u_{j+1}v_j-u_jv_{j+1})>0$. For $i<j$,
\begin{equation}
K_{ij}=\frac{(u_i-u_{i+1})(v_j-v_{j+1})}{w}<0 ,
\end{equation}
and $K$ is symmetric. Its row sums telescope to differences of $P$ at the leads, which are zero. In a long array $|K_{ij}|$ falls as $r^{|i-j|}$, but the small distant entries should not simply be dropped. Without them the row sums are no longer zero, so the error in the drops grows with the number of junction crossings, including those that build up the charge profile, and can stop the current.

\section{Why the threshold is independent of history}

Let $m_j$ count net forward crossings of junction $j$. Then $d_j=a_j-\sum_kK_{jk}m_k$, where $a_j$ contains the offsets, the initial charges and the voltage. The voltage enters as $Vs_j$. For $Q=0$ and $V=1$ the potential is $v_i/v_0$, so $s_j=(v_j-v_{j+1})/v_0>0$.

Call $m^*$ a barrier if $d_j(m^*)\le\kappa_j$ at every junction. Suppose $m\le m^*$ everywhere and $m_j=m_j^*$ at one junction. Then
\begin{equation}
d_j(m^*)-d_j(m)=-\sum_{k\ne j}K_{jk}(m_k^*-m_k)\ge0 ,
\end{equation}
so $d_j(m)\le\kappa_j$ and junction $j$ cannot advance. Thus $m$ never passes $m^*$. Because the row sums vanish, $m^*$ plus any integer is also a barrier, and one lies above every starting state.

The spread of $m$ stays bounded. A forward hop that raises the maximum, at junction $j$, needs $d_j>0$. Zero row sums turn this into $\sum_{k\ne j}|K_{jk}|(m_j-m_k)<a_j$, which bounds every difference before the hop. The mirrored argument covers a backward hop that lowers the minimum. The charge states are therefore finite in number, and endless motion must repeat them. Between repeats $F$ changes by $-V$ times the number of carriers transmitted. Since every hop lowers $F$, that number is positive.

With a barrier, endless motion would carry $m$ past it, so the motion stops. Without a barrier there is no static state, and a steady current flows. Since $s_j>0$, a barrier at $V$ is also one at lower $V$. The threshold $V_T$ is the largest voltage that has a barrier, whatever the hop order or starting state.

This gives a search that needs no current measurement:
\begin{enumerate}
\item From a static state, raise $V$ by the smallest value of $(\kappa_j-d_j)/s_j$.
\item Make that marginal hop and run the Monte Carlo events.
\item If they stop, return to step 1. If every junction has been crossed since the last static state, $V=V_T$.
\end{enumerate}
To justify step 3, suppose a barrier existed just above $V$. Shift it to the lowest position not below the last static $m$. It then touches $m$ at some junction, which could not have been crossed. No backward hops occur in the search: a forward hop takes $d_j$ from at least $\kappa_j$ to at least $-\kappa_j$ and lowers no other drop.

\section{Linear growth}

\subsection{Vanishing junction capacitance}

For $c\to0$, $\phi_i=Q_i$, while $\kappa_0=\kappa_N=\tfrac12$ and the other $\kappa_j$ equal 1. A hop between islands then needs a charge difference above 1, so it creates no new extreme charge. Hops at the leads are limited in the same way by $V$ and zero. The charge states are again finite, and the threshold argument holds. A barrier requires
\begin{equation}
Q_N\le\tfrac12,\qquad Q_i\le Q_{i+1}+1,\qquad V\le Q_1+\tfrac12 .
\end{equation}
A larger $Q_{i+1}$ never lowers the largest allowed $Q_i$, so the best barrier takes the largest allowed charge at each island, from right to left. Define $U_N=Q_N+\tfrac12$ and $U_i=Q_i-Q_{i+1}$ for $i<N$. Each lies in $(0,1]$. Since $q_i$ is uniform over a period and independent of the islands to its right, the $U_i$ are independent and uniform. Adding them gives
\begin{equation}
V_T=\sum_{i=1}^NU_i,\qquad \langle V_T\rangle=\frac N2,\qquad \mathrm{var}\,V_T=\frac N{12}.
\end{equation}
The relative spread between samples is $\sqrt{N/12}/(N/2)=1/\sqrt{3N}$.

\subsection{Small finite junction capacitance}

The drops add up to $V$, so $V_T\le\sum_j\kappa_j$. The matrix in \eqref{eq:island} has no eigenvalue below 1, so $P$ has none above 1. Hence $\kappa_j\le1$ inside and $\kappa_j\le\tfrac12$ at the ends, and $V_T\le N$ for any $c$.

For a lower bound, write \eqref{eq:island} as $\phi_i+c(d_i-d_{i-1})=Q_i$. Subtracting neighbouring equations, and using $\phi_0=V$ and $\phi_{N+1}=0$ at the ends, gives
\begin{align}
d_j+c(2d_j-d_{j-1}-d_{j+1})&=Q_j-Q_{j+1},\quad 1\le j<N,\\
d_0+c(d_0-d_1)&=V-Q_1,\\
d_N+c(d_N-d_{N-1})&=Q_N .
\end{align}
Where $d_j$ is largest, the terms in $c$ are not negative, so the largest drop cannot exceed the right-hand side there. Let $k$ be the smallest interior $\kappa_j$. Choose the largest $Q_N\le0$, then the largest $Q_i\le Q_{i+1}+k$, and $V=Q_1$. No drop exceeds $k$, and the end equations give $d_0,d_N\le ck/(1+c)$. If this is at most $\kappa_0=\kappa_N$, the state is a barrier. Here $Q_N$ has mean $-\tfrac12$, and each of the $N-1$ increments is uniform in $(k-1,k]$, so
\begin{equation}
\langle V_T\rangle\ge(N-1)(k-\tfrac12)-\tfrac12 .
\end{equation}

This bound grows if $k>\tfrac12$. Deep inside a long array $P_{ij}=Ar^{|i-j|}$. The source equation gives $A=1/[1+2c(1-r)]$, and with $1/c=(1-r)^2/r$,
\begin{equation}
\kappa=A(1-r)=\frac{(1-r)^2}{1+r}.
\end{equation}
This equals $\tfrac12$ at $r=(5-\sqrt{17})/4\approx0.22$, or $c\approx0.36$. The smallest interior value counts, so the proof may end somewhat earlier. At larger $c$ the upper bound remains, but linear growth is not established here.

\subsection{Zero offsets}

Let all $q_i=0$ in a long array with small $c$. The first carrier enters at $V=\kappa_0/s_0$. Near the left lead $s_j=(1-r)r^j$ and $P_{jj}=A(1-r^{2j})$, with $A(1-r^2)=r/c$. Thus $\kappa_0=P_{11}/2=r/(2c)$ and $V=r/[2c(1-r)]$. With the carrier on island $j$,
\begin{equation}
d_j-\kappa_j=Vs_j+\tfrac12(P_{jj}-P_{j+1,j+1})=\frac{r^{j+1}(1-r^j)}{2c}>0 .
\end{equation}
The carrier therefore continues. Towards the right lead $P_{jj}$ decreases, which also favours forward hops. Every junction is crossed, so this entry voltage is $V_T$, and it contains no $N$.

\section{Worked example}

Take $c=0.1$, for which $r=0.0839$, $k=0.772$ and $\kappa_0=0.420$. The barrier condition holds, since $0.1\times0.772/1.1=0.070<0.420$. The lower bound has slope $0.772-0.5=0.272$ per island.

With zero offsets, $V_T=0.0839/(0.2\times0.9161)=0.458$. The search gives 0.458 for both 4 and 8 islands. With random offsets, 50 samples give the following values, where each sample spread is itself uncertain by about 10\%:
\begin{center}
\begin{tabular}{rccc}
$N$ & mean $V_T$ & standard error & sample spread\\
5 & 1.72 & 0.08 & 0.54\\
10 & 3.73 & 0.09 & 0.61\\
20 & 7.10 & 0.15 & 1.07\\
40 & 14.22 & 0.24 & 1.68
\end{tabular}
\end{center}
Each shorter array uses the offsets nearest the right lead of the 40-island sample, so the slope errors come from sample-by-sample differences and are smaller than the table's standard errors would give. The slope is $0.337\pm0.011$ from 10 to 20 islands and $0.356\pm0.008$ from 20 to 40. The difference, 0.019, is about 1.4 combined standard errors if the two errors are treated as independent, so the data from 10 to 40 islands are consistent with a straight line. From 10 to 40 islands the slope is $(14.218-3.727)/30=0.350$, with a standard error of 0.007, below the value 0.5 for $c\to0$.

For $C_g=100$ aF, $e/C_g=1.602$ mV. The slope is then $0.350\times1.602=0.56$ mV per island, and the mean threshold at $N=40$ is $14.22\times1.602=22.8$ mV.

One sample with 20 islands has $V_T=7.624$. At $0.98V_T$ it became static after 550 hops; at $1.02V_T$ it carried a current of 0.0056. The numerical check also compares the search with enumeration of charge states, and the Monte Carlo current with a master equation.

\section{Choosing the settings}

\begin{itemize}
\item \textbf{Offsets.} Draw them uniformly over a full period unless the islands are known to be tuned. Zero offsets describe a different device: at $c=0.1$ and $N=40$ the random-offset mean is about 31 times the clean threshold. This ratio compares exact thresholds. Just above its threshold a long clean chain carries only a very small current, so the voltage at which it reaches a fixed resolution is higher and does grow with $N$. Well above the random-offset threshold the two currents are similar.
\item \textbf{Voltage range.} A range up to $Ne/C_g$ contains the threshold of every sample. For small $c$, scale the range with $N$. For $c$ above 1 this range can be far wider than needed; the bound $\sum_j\kappa_j$ is then much tighter.
\item \textbf{Samples.} For $c\to0$, a relative standard error $\epsilon$ of the mean needs about $1/(3N\epsilon^2)$ samples. At $c=0.1$ and $N=40$, 50 samples gave $0.238/14.22=1.7\%$.
\item \textbf{Run length.} Hops before conduction are transient. The search took 497 hops on average for 20 islands and 3828 for 40, a factor of 7.7. Scale the allowance roughly as $N^3$ in this range.
\item \textbf{Blocked or slow.} Decide by whether the total rate is zero, after setting rates within rounding error of zero to zero. Long chains with zero offsets are an exception: the excess $d_j-\kappa_j$ found above falls as $r^j$ away from the left lead and soon drops below rounding error, so a program can report a static state although the exact rate is positive. This can happen at $V_T$ itself, as in the search. At a somewhat higher voltage, later carriers enter and push the first one on, but in a very long chain they too can spread out until every rate is below the rounding cutoff, and the false report then persists clearly above $V_T$. Even where the motion continues, the current in a long chain stays very small until the voltage is well above $V_T$. A small current in a finite run does not settle the question.
\item \textbf{Temperature.} At nonzero temperature, hops that raise $F$ also occur and the threshold is no longer sharp. How low the temperature must be for these rules to hold is not established here. The condition $k_BT\ll e^2/C_g$ is necessary but may not be enough, because below $V_T$ the energy cost of the blocked hops can be much smaller than $e^2/C_g$.
\end{itemize}

\section*{Table of computed values}
\begin{verbatim}
junction capacitance c = 0.10 Cg
decay factor of potential per island r = 0.08392
kappa, end junction = 0.41960 e/Cg
kappa, middle junction = 0.77423 e/Cg
kappa, smallest interior = 0.77173 e/Cg
largest hop-energy error = 1.3e-15 e^2/Cg
drop error after 20000 updates = 2.1e-13 e/Cg
two islands: offsets 0.2, -0.3 e; V = 2.5 e/Cg
  master-equation current = 0.39642 e/(R Cg)
  Monte Carlo current     = 0.39755 e/(R Cg)
threshold error vs enumeration = 2.2e-16 e/Cg
threshold error vs c=0 formula = 0.0e+00 e/Cg
c=0, N=40, 40000 samples: mean = 19.996 e/Cg
c=0, N=40: variance = 3.336 (e/Cg)^2
clean array N=4: V_T = 0.458040 e/Cg
clean array N=8: V_T = 0.458040 e/Cg
disordered arrays, c = 0.10, samples = 50
N=5: mean V_T = 1.723 e/Cg
  standard error = 0.076 e/Cg
  sample spread = 0.535 e/Cg
  mean lower bound = 0.457 e/Cg
  upper bound = 3.931 e/Cg
  mean hops in search = 13
N=10: mean V_T = 3.727 e/Cg
  standard error = 0.086 e/Cg
  sample spread = 0.607 e/Cg
  mean lower bound = 1.970 e/Cg
  upper bound = 7.802 e/Cg
  mean hops in search = 71
N=20: mean V_T = 7.098 e/Cg
  standard error = 0.151 e/Cg
  sample spread = 1.067 e/Cg
  mean lower bound = 4.394 e/Cg
  upper bound = 15.545 e/Cg
  mean hops in search = 497
N=40: mean V_T = 14.218 e/Cg
  standard error = 0.238 e/Cg
  sample spread = 1.683 e/Cg
  mean lower bound = 9.814 e/Cg
  upper bound = 31.029 e/Cg
  mean hops in search = 3828
backward hops in all voltage ramps = 0
slope N=10 to 20 = 0.3371 +- 0.0108 e/Cg per island
slope N=20 to 40 = 0.3560 +- 0.0078 e/Cg per island
slope N=10 to 40 = 0.3497 +- 0.0068 e/Cg per island
slope of lower bound = 0.2717 e/Cg per island
one array, N=20: V_T = 7.6241 e/Cg
  at 0.98 V_T: static after 550 hops
  at 1.02 V_T: current = 0.00556 e/(R Cg)
for Cg = 100 aF: e/Cg = 1.6022 mV
  slope N=10 to 40 = 0.560 mV per island
  mean V_T at N=40 = 22.78 mV
\end{verbatim}
